## 1. What symmetry fixes

Consider a binary alloy on a rigid Bravais lattice with uniform solute fraction $x$. Disturb the site occupations slightly and expand the free energy to second order. Translation symmetry forbids products of waves with different wave vectors, apart from the pair $\mathbf k,-\mathbf k$ that a real disturbance requires. Each wave therefore has its own stiffness.

In single-site mean field the stiffness has two parts. The interaction contributes an energy $V(\mathbf k)$. The entropy is a sum over separate sites, so it contributes $kT/g(x)$, with $g$ dimensionless and independent of $\mathbf k$. The stiffness first vanishes on cooling at

$$kT_0=-g(x)\,V(\mathbf k_0),$$

where $V(\mathbf k_0)$ is the lowest value of $V(\mathbf k)$. Exchanging the two species requires $g(x)=g(1-x)$. The calculation below gives $g=x(1-x)$.

This temperature is a limit of local stability. It is the ordering temperature when order sets in continuously; when order appears by a jump, the jump lies above $T_0$.

## 2. Free energy and site equations

Let $c(\mathbf r)=1$ if site $\mathbf r$ holds a solute atom A, and $0$ if it holds B. For one pair of sites, with $c=c(\mathbf r)$ and $c'=c(\mathbf r')$, the energy is

$$V_{AA}cc'+V_{BB}(1-c)(1-c')+V_{AB}[c(1-c')+(1-c)c'].$$

Collecting powers gives

$$(V_{AA}+V_{BB}-2V_{AB})cc'+(V_{AB}-V_{BB})(c+c')+V_{BB}.$$

Summed over the lattice, the linear terms depend on the total number of A atoms alone, because all sites have the same surroundings. At fixed composition they are constant. What remains is the interchange energy

$$V(\mathbf R)=V_{AA}(\mathbf R)+V_{BB}(\mathbf R)-2V_{AB}(\mathbf R),\qquad V(\mathbf 0)=0.$$

Mean field treats the sites as statistically independent. With $n(\mathbf r)=\langle c(\mathbf r)\rangle$, the average of $cc'$ on different sites is $nn'$. Define $s(n)=n\ln n+(1-n)\ln(1-n)$, which is minus the site entropy divided by $k$. Up to a constant,

$$F=\tfrac12\sum_{\mathbf r,\mathbf r'}V(\mathbf r-\mathbf r')n(\mathbf r)n(\mathbf r')+kT\sum_{\mathbf r}s(n(\mathbf r)).$$

The factor $\tfrac12$ corrects for counting each pair twice.

Minimize $F$ at fixed $\sum n=Nx$, using a multiplier $\mu$. The derivative of the double sum produces two equal terms, which cancel the $\tfrac12$. Also $s'(n)=\ln[n/(1-n)]\equiv\Lambda(n)$. Hence

$$\sum_{\mathbf r'}V(\mathbf r-\mathbf r')n(\mathbf r')+kT\,\Lambda(n(\mathbf r))=\mu, \tag{1}$$

or, solved for the occupation,

$$n(\mathbf r)=\left\{\exp\left[\frac{\sum_{\mathbf r'}V(\mathbf r-\mathbf r')n(\mathbf r')-\mu}{kT}\right]+1\right\}^{-1}.$$

The Fermi-like form arises because a site holds either zero or one solute atom.

## 3. Concentration-wave equations

Define $V(\mathbf k)=\sum_{\mathbf R}V(\mathbf R)e^{-i\mathbf k\cdot\mathbf R}$, with every neighbour counted once. Substituting $\mathbf R=\mathbf r-\mathbf r'$ gives

$$\sum_{\mathbf r'}V(\mathbf r-\mathbf r')e^{i\mathbf k\cdot\mathbf r'}=V(\mathbf k)e^{i\mathbf k\cdot\mathbf r}.$$

A plane wave is thus an eigenfunction of the interaction. $V(\mathbf k)$ is real because $V(\mathbf R)=V(-\mathbf R)$, and it is equal for all members of a star, the set of wave vectors related by the lattice point group. Write the ordered state as

$$n(\mathbf r)=x+\sum_s\eta_sE_s(\mathbf r),\qquad E_s(\mathbf r)=\sum_j\gamma_s(j)e^{i\mathbf k_{js}\cdot\mathbf r}.$$

Here $s$ labels stars, $j$ their arms, $\gamma_s(j)$ fixes the pattern, and $\eta_s$ is the order parameter. Insertion gives Khachaturyan's equations:

$$x+\sum_s\eta_sE_s(\mathbf r)=\left\{\exp\left[\frac{V(\mathbf 0)x+\sum_sV(\mathbf k_s)\eta_sE_s(\mathbf r)-\mu}{kT}\right]+1\right\}^{-1}.$$

In this equation $V(\mathbf 0)$ is the Fourier value at $\mathbf k=0$. There is one equation per distinct occupation. The structures below have one more occupation value than order parameters, so $\mu$ and the $\eta_s$ match the number of equations. Subtracting (1) at two sites removes $\mu$:

$$kT[\Lambda(n_1)-\Lambda(n_2)]=-\sum_sV(\mathbf k_s)\eta_s[E_s(\mathbf r_1)-E_s(\mathbf r_2)]. \tag{2}$$

## 4. Stability limit

Set $n=x+\delta(\mathbf r)$ with $\sum\delta=0$. Terms linear in $\delta$ vanish. Since

$$s''(n)=\frac1n+\frac1{1-n}=\frac1{n(1-n)},$$

the second-order change is

$$\Delta F=\tfrac12\sum_{\mathbf r,\mathbf r'}V(\mathbf r-\mathbf r')\delta(\mathbf r)\delta(\mathbf r')+\frac{kT}{2x(1-x)}\sum_{\mathbf r}\delta(\mathbf r)^2.$$

Expand $\delta=\sum_{\mathbf k\ne0}n_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$, with $n_{-\mathbf k}=n_{\mathbf k}^*$. Orthogonality gives $\sum_{\mathbf r}\delta^2=N\sum|n_{\mathbf k}|^2$, and the eigenvalue property handles the interaction:

$$\Delta F=\frac N2\sum_{\mathbf k\ne0}\left[V(\mathbf k)+\frac{kT}{x(1-x)}\right]|n_{\mathbf k}|^2.$$

The bracket with the lowest $V(\mathbf k)$ is the first to reach zero on cooling, so

$$\boxed{kT_0=-x(1-x)V(\mathbf k_0)}. \tag{3}$$

The right side is positive for any nonzero interaction: the zone average of $V(\mathbf k)$ is $V(\mathbf R=\mathbf 0)=0$, so $V(\mathbf k)$ must be negative somewhere. If the minimum is approached as $\mathbf k\to0$, the instability is towards unmixing and (3) is the spinodal. A minimum at finite $\mathbf k_0$ signals ordering.

For Ising variables $\sigma=2c-1$ and energy $\tfrac12\sum J\sigma\sigma'$, the product $cc'$ contains $\sigma\sigma'/4$. Hence $V=4J$ and $kT_0=-4x(1-x)J(\mathbf k_0)$.

## 5. The four structures

Coordinates $(X,Y,Z)$ are in units of the cubic edge $a$, and wave vectors in units of $2\pi/a$. An fcc site has either three integer coordinates or one integer and two half-integers. A bcc site has all integers or all half-integers.

**L1$_0$ (fcc, one arm of the X star):**

$$n=x+\tfrac{\eta}{2}e^{2\pi iZ}.$$

The exponential is $+1$ on integer layers and $-1$ on half-integer layers. The occupations are $x\pm\eta/2$.

**L1$_2$ (fcc, all three arms):**

$$n=x+\tfrac{\eta}{4}\left(e^{2\pi iX}+e^{2\pi iY}+e^{2\pi iZ}\right).$$

At a cube corner the sum is $3$. At a face centre two exponentials are $-1$ and one is $+1$, so the sum is $-1$. The occupations are $x+3\eta/4$ on one quarter of the sites and $x-\eta/4$ on the rest.

**B2 (bcc, point H):**

$$n=x+\tfrac{\eta}{2}e^{2\pi i(X+Y+Z)}.$$

For half-integer sites $X+Y+Z$ is an integer plus $3/2$, so the exponential is $-1$; for integer sites it is $+1$. The occupations are $x\pm\eta/2$. The vectors $(111)$ and $(001)$ describe the same wave, since their difference $(110)$ is a bcc reciprocal-lattice vector.

**D0$_3$ (bcc, points H and P):** with $\theta=\pi(X+Y+Z)$,

$$n=x+\tfrac{\eta_1}{4}e^{2i\theta}+\tfrac{\eta_2}{2}\cos\theta.$$

The cosine combines the two arms $\pm(\tfrac12\tfrac12\tfrac12)$. On integer sites $e^{2i\theta}=1$ and $\cos\theta=\pm1$; on half-integer sites $e^{2i\theta}=-1$ and $\cos\theta=0$. Hence

$$n_1=x+\tfrac{\eta_1}4+\tfrac{\eta_2}2,\quad n_2=x+\tfrac{\eta_1}4-\tfrac{\eta_2}2,\quad n_3=x-\tfrac{\eta_1}4,$$

on one quarter, one quarter and one half of the sites. Setting $\eta_2=0$ gives B2 with $\eta=\eta_1/2$.

Full order means $x=\tfrac12$, $\eta=1$ for L1$_0$ and B2, and $x=\tfrac14$ with all order parameters equal to 1 for L1$_2$ and D0$_3$. Substitution then gives occupations 1 and 0. At other compositions the amplitudes are limited by $0\le n\le1$ on every sublattice.

## 6. Equations to solve

For L1$_0$ and B2, $E=\pm\tfrac12$; for L1$_2$, $E=\tfrac34$ or $-\tfrac14$. The difference of $E$ is 1 in each case, so (2) becomes

$$kT=\frac{-V(\mathbf k_0)\eta}{\Lambda(n_1)-\Lambda(n_2)}. \tag{4}$$

Written out, the denominator for L1$_0$ and B2 is

$$\ln\frac{(x+\eta/2)(1-x+\eta/2)}{(x-\eta/2)(1-x-\eta/2)},$$

and for L1$_2$ it is

$$\ln\frac{(x+3\eta/4)(1-x+\eta/4)}{(x-\eta/4)(1-x-3\eta/4)}.$$

As $\eta\to0$ each tends to $\eta/[x(1-x)]$, because $\Lambda'=s''$ and $n_1-n_2=\eta$. Equation (4) then returns (3).

For D0$_3$, $E_1=(\tfrac14,\tfrac14,-\tfrac14)$ and $E_2=(\tfrac12,-\tfrac12,0)$ on sublattices 1, 2, 3. Subtracting site 2 from site 1, and then adding the differences $1-3$ and $2-3$, gives

$$\begin{aligned}
kT[\Lambda(n_1)-\Lambda(n_2)]&=-V(P)\eta_2,\\
kT[\Lambda(n_1)+\Lambda(n_2)-2\Lambda(n_3)]&=-V(H)\eta_1.
\end{aligned}\tag{5}$$

In the second line the $\eta_2$ terms cancel, and the two H contributions of $\eta_1/2$ add.

The root $\eta=0$ is present at every temperature and must be excluded from the search. Using $\Lambda(n_i)$ as unknowns keeps every occupation between 0 and 1. If several roots exist, compare free energies per site. Relative to the uniform state, L1$_2$ has

$$\Delta f=\tfrac{3}{32}V(X)\eta^2+kT\left[\tfrac14s(n_1)+\tfrac34s(n_2)-s(x)\right], \tag{6}$$

since the site average of $E^2$ is $\tfrac14\cdot\tfrac9{16}+\tfrac34\cdot\tfrac1{16}=\tfrac3{16}$.

## 7. When the limit is the transition

**Equal composition.** At $x=\tfrac12$, $s''(\tfrac12+u)=1/(\tfrac14-u^2)\ge4$ and $s'(\tfrac12)=0$. Integrating twice gives $s(\tfrac12+u)-s(\tfrac12)\ge2u^2$. For a disturbance of any size with zero sum,

$$F-F_{\rm uniform}\ge\frac N2\sum_{\mathbf k\ne0}[V(\mathbf k)+4kT]|n_{\mathbf k}|^2.$$

This is non-negative for $T\ge T_0$. No other state can therefore have lower mean-field free energy above $T_0$, and $T_0$ is the transition temperature at $x=\tfrac12$.

**Choice among fcc waves.** Let $\psi_1,\psi_2,\psi_3$ be the amplitudes of the three X waves. Their signs on the four sublattices are $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$. Let $u$ be the summed wave and $\langle\cdot\rangle$ the sublattice average. The product of the three signs is always $+1$, while single signs and products of two different signs average to zero. Therefore

$$\langle u^2\rangle=\sum_i\psi_i^2,\quad\langle u^3\rangle=6\psi_1\psi_2\psi_3,\quad
\langle u^4\rangle=\sum_i\psi_i^4+6\sum_{i<j}\psi_i^2\psi_j^2.$$

The further derivatives needed are

$$s'''(x)=-\frac{1-2x}{x^2(1-x)^2},\qquad s''''(x)=\frac{2(1-3x+3x^2)}{x^3(1-x)^3}.$$

Dividing by $3!$ and $4!$ gives, through fourth order,

$$\begin{aligned}
\Delta f={}&\tfrac12\left[V(X)+\frac{kT}{x(1-x)}\right]\sum_i\psi_i^2
-\frac{kT(1-2x)}{x^2(1-x)^2}\psi_1\psi_2\psi_3\\
&+\frac{kT(1-3x+3x^2)}{12x^3(1-x)^3}\langle u^4\rangle.
\end{aligned}$$

At $x=\tfrac12$ the cubic term vanishes. Since $\langle u^4\rangle=(\sum\psi_i^2)^2+4\sum_{i<j}\psi_i^2\psi_j^2$, a single wave costs least at given $\sum\psi_i^2$. When $V(\mathbf k)$ has its minimum at X alone, L1$_0$ therefore forms continuously just below $T_0$.

**L1$_2$ appears by a jump.** For $x<\tfrac12$, expand the denominator of (4):

$$\Lambda(x+\tfrac34\eta)-\Lambda(x-\tfrac14\eta)=\frac{\eta}{x(1-x)}+\frac{s'''}2\left(\frac9{16}-\frac1{16}\right)\eta^2+\dots$$

The coefficient of $\eta^2$ is $s'''/4$. Inverting the series gives

$$\frac T{T_0}=1+\frac{1-2x}{4x(1-x)}\eta+O(\eta^2). \tag{7}$$

Solutions with small positive $\eta$ thus exist above $T_0$. To see their stability, differentiate (6):

$$\frac{d\Delta f}{d\eta}=\tfrac3{16}\{V(X)\eta+kT[\Lambda(n_1)-\Lambda(n_2)]\}
=\tfrac3{16}[\Lambda(n_1)-\Lambda(n_2)]\,k[T-T(\eta)],$$

where $T(\eta)$ is the curve (4). Where that curve rises, the slope of $\Delta f$ changes from positive to negative as $\eta$ grows, so the solution is a barrier. Where it falls, the solution is a minimum along this path.

**B2 is continuous along its own path.** The B2 denominator is the integral of $s''$ over an interval of length $\eta$ centred on $x$. Since $s''''>0$, $s''$ is convex, and its mean over the interval grows with $\eta$. Hence $T(\eta)$ falls steadily from $T_0$. This result holds at fixed, uniform mean composition; it does not exclude separation into two compositions when $x\ne\tfrac12$.

## 8. From B2 to D0$_3$

In B2 the enriched, integer sites have occupation $n_c=x+\eta/2$. Add $\delta=\epsilon\cos\theta$, which has zero sum and vanishes on the other sublattice. Its second-order free energy is

$$\tfrac12\left[V(P)+\frac{kT}{n_c(1-n_c)}\right]\sum_{\mathbf r}\delta(\mathbf r)^2.$$

B2 therefore loses stability against this wave at

$$kT_2=-n_c(1-n_c)V(P), \tag{8}$$

with $n_c$ evaluated at $T_2$. This is (3) with the local composition in place of the mean. It also follows from the first line of (5) as $\eta_2\to0$. Like (3), it is a stability limit and does not by itself show that D0$_3$ appears continuously.

## 9. Two-shell interactions

Let $\mathbf k=(2\pi/a)(h_1,h_2,h_3)$, and let $V_1,V_2$ be the values of $V(\mathbf R)$ on the first two shells. Summing the signs of the fcc neighbours $(\pm\tfrac12,\pm\tfrac12,0)$ and permutations, and of $(\pm1,0,0)$ and permutations, gives

$$V_{\rm fcc}(\mathbf k)=4V_1\sum_{i<j}\cos\pi h_i\cos\pi h_j+2V_2\sum_i\cos2\pi h_i.$$

For bcc the first neighbours are $(\pm\tfrac12,\pm\tfrac12,\pm\tfrac12)$, so

$$V_{\rm bcc}(\mathbf k)=8V_1\prod_i\cos\pi h_i+2V_2\sum_i\cos2\pi h_i.$$

At the special points,

$$V(X)=-4V_1+6V_2,\quad V(H)=-8V_1+6V_2,\quad V(P)=-6V_2.$$

These are candidates for $\mathbf k_0$, and the whole zone must be searched. On the fcc line $(0,h,1)$, for example, $V=-4V_1+2V_2(2+\cos2\pi h)$. With $V_2>0$ its lowest point is not X.

## 10. Numerical example

The parameters are round model values. A search on a grid over the zone confirms that X and H are the respective minima.

**fcc, $V_1=60$ meV, $V_2=-20$ meV.** Here $V(X)=-240-120=-360$ meV. At $x=\tfrac12$,

$$kT_0=0.25\times360=90\ \text{meV},\qquad T_0=90/0.086173=1044\ \text{K}.$$

At 1000 K, (4) gives $\eta=0.351$ and L1$_0$ occupations $0.5\pm0.1755$, or 0.6755 and 0.3245.

At $x=\tfrac14$, $kT_0=0.1875\times360=67.5$ meV and $T_0=783$ K. At 800 K the uniform state is locally stable, yet (4) has two L1$_2$ roots. The barrier is at $\eta=0.034$. The linear estimate (7) gives $(800/783.3-1)/0.6667=0.032$. The minimum is at $\eta=0.659$, with occupations $0.25+0.75\times0.659=0.744$ and $0.25-0.25\times0.659=0.085$. Its free energy is 0.756 meV per site below that of the uniform state.

The two free energies are equal at 857 K, or $1.09\,T_0$, where $\eta$ jumps to 0.464. L1$_2$ persists as a solution up to 865 K. These values compare uniform phases at fixed $x=\tfrac14$; a phase diagram also requires common tangents between free-energy curves.

**bcc, $V_1=50$ meV, $V_2=20$ meV, $x=\tfrac14$.** Now $V(H)=-400+120=-280$ meV and $V(P)=-120$ meV. B2 sets in at

$$kT_0=0.1875\times280=52.5\ \text{meV},\qquad T_0=609\ \text{K}.$$

At 590 K, $\eta=0.171$ and the occupations are 0.336 and 0.164.

Applied to the uniform state, the P wave would become unstable at 261 K. In B2 the enriched sublattice has reached $n_c=0.489$ at the second limit, and (8) gives

$$kT_2=0.4891\times0.5109\times120=29.99\ \text{meV},\qquad T_2=348\ \text{K}.$$

Prior B2 order raises the limit because $n_c(1-n_c)$ is larger than $x(1-x)$. At 250 K, (5) gives $\eta_1=0.994$ and $\eta_2=0.811$, with occupations 0.904, 0.093 and 0.0015. The H wave is nearly saturated, while the P wave still leaves solute on the second sublattice.

The accompanying program checks these results by iterating every site occupation on periodic lattices with real-space interactions. L1$_0$ at 1000 K and B2 at 590 K grow from random noise, with no imposed wave form. The L1$_2$ and D0$_3$ runs start from the ordered pattern, whose symmetry the iteration preserves, so they confirm the amplitudes but not stability against disturbances of other symmetry. The B2 states near $T_2$ also start from the ordered pattern; their stability is tested separately through the lowest eigenvalue of the second-derivative matrix of $F$.

## 11. Use and limits

A damped iteration of the site equations replaces $n$ by $(1-\alpha)n+\alpha n_{\rm new}$. Near the uniform state the derivative of the Fermi-like function multiplies a wave by

$$1-\alpha\left[1+\frac{x(1-x)V(\mathbf k)}{kT}\right]$$

per step. Below $T_0$ this exceeds 1 for $\mathbf k_0$, which is the physical instability. A value below $-1$ is a numerical instability, caused by large positive $V(\mathbf k)$ and cured by reducing $\alpha$.

The theory neglects correlations between sites, lattice vibrations and any strain energy not included in $V$. Equation (3) is exact for the stated mean-field free energy, but that free energy gives no estimate of the error due to correlations. If $V$ depends on temperature alone, the second variation at fixed $T$ is unchanged and (3) becomes an implicit equation, with $V(\mathbf k_0)$ evaluated at $T_0$. If $V$ depends on the local composition, the reduction in Section 2 no longer applies as written, and the second variation must be taken again from the full free energy.

## Output of the numerical check

The program is published apart. Its output:

```
Boltzmann constant: 0.086173 meV/K
Sites in test lattices: fcc 256, bcc 128
fcc V1, V2: 60, -20 meV
fcc V(k=0): 600 meV
fcc V(X), lowest: -360 meV
fcc x=1/2: kT0 = 90.00 meV
fcc x=1/2: T0 = 1044.4 K
L10 at 1000 K: eta = 0.3510
L10 occupations: 0.6755, 0.3245
fcc x=1/4: kT0 = 67.50 meV
fcc x=1/4: T0 = 783.3 K
L12 initial slope d(T/T0)/d(eta): 0.6667
L12 at 800 K: stable eta = 0.6590
L12 occupations: 0.7443, 0.0852
L12 at 800 K: barrier eta = 0.0343
L12 minus uniform F at 800 K: -0.7563 meV/site
Equal free energies, fixed x=1/4: T = 856.6 K
Equal free energies: T/T0 = 1.0935
Equal free energies: eta = 0.4636
Upper limit of L12: T = 865.3 K
Upper limit of L12: T/T0 = 1.1047
Upper limit of L12: eta = 0.3455
bcc V1, V2: 50, 20 meV
bcc V(H), lowest: -280 meV
bcc V(P): -120 meV
bcc x=1/4: kT0 = 52.50 meV
bcc x=1/4: T0 = 609.2 K
B2 at 590 K: eta = 0.1711
B2 occupations: 0.3355, 0.1645
P-wave limit of uniform state: 261.1 K
P-wave limit of B2 state: T2 = 348.0 K
P-wave limit of B2 state: kT2 = 29.986 meV
Enriched B2 occupation at T2: 0.4891
Softest B2 mode at 0.99 T2: -1.206 meV
Softest B2 mode at 1.01 T2: 1.206 meV
D03 at 250 K: eta1 = 0.9939, eta2 = 0.8106
D03 occupations: 0.9037, 0.0932, 0.00154 (twice)
OK
```
